# Lowest electron level of a massive Dirac sphere

The lowest conduction level of a spherical particle is derived here for electrons with the dispersion $E^2=\Delta^2+(\hbar v k)^2$. The particle sits in a medium whose gap is infinite and whose midgap energy equals that of the particle. The result is

$$
j_0(kR)=\sqrt{\frac{E-\Delta}{E+\Delta}}\;j_1(kR),
$$

with $kR$ between 2.04 and $\pi$. The derivation is applied at the end to a model of L-point electrons in a bismuth nanoparticle.

## 1. Premises and conventions

1. One valley is described by a four-component envelope function $\psi=(u,w)$. The two-component parts $u$ and $w$ belong to the conduction-edge and valence-edge basis states. Coupling to other valleys is left out of the model.
2. The valley is isotropic, with one velocity $v>0$ inside and outside the sphere.
3. Energy is measured from midgap. The Hamiltonian is
$$
H=\begin{pmatrix} M(r) & -i\hbar v\,\boldsymbol\sigma\cdot\nabla\\ -i\hbar v\,\boldsymbol\sigma\cdot\nabla & -M(r)\end{pmatrix},
$$
where $\boldsymbol\sigma$ is the vector of Pauli matrices.
4. Inside, for $r<R$, $M=\Delta>0$. Outside, $M=M_0>0$. The full gaps are $2\Delta$ and $2M_0$, and both are centred on zero energy.
5. The infinite-gap medium is the limit $M_0\to\infty$ at fixed $E$.

The spherical Bessel functions needed first are

$$
j_0(x)=\frac{\sin x}{x},\qquad j_1(x)=\frac{\sin x}{x^2}-\frac{\cos x}{x}.
$$

"Lowest level" means the lowest eigenvalue with $E>0$.

## 2. Reduction to radial functions

In a region of constant $M$, the two rows of $H\psi=E\psi$ read

$$
(E-M)u=-i\hbar v\,\boldsymbol\sigma\cdot\nabla w,\qquad
(E+M)w=-i\hbar v\,\boldsymbol\sigma\cdot\nabla u .
$$

For $E>0$ the factor $E+M$ is positive, so the second row gives $w$ from $u$. Inserting it into the first row and using $(\boldsymbol\sigma\cdot\nabla)^2=\nabla^2$ gives

$$
-\hbar^2v^2\nabla^2u=(E^2-M^2)\,u .
$$

To separate the angles, write $\sigma_r=\boldsymbol\sigma\cdot\mathbf r/r$ and $\mathbf L=-i\,\mathbf r\times\nabla$, the orbital angular momentum in units of $\hbar$. The product rule for Pauli matrices gives

$$
(\boldsymbol\sigma\cdot\mathbf r)(\boldsymbol\sigma\cdot\nabla)
=\mathbf r\cdot\nabla+i\boldsymbol\sigma\cdot(\mathbf r\times\nabla)
=r\,\partial_r-\boldsymbol\sigma\cdot\mathbf L .
$$

Multiplying from the left by $\sigma_r/r$ and using $\sigma_r^2=1$,

$$
\boldsymbol\sigma\cdot\nabla=\sigma_r\left(\partial_r-\frac{\boldsymbol\sigma\cdot\mathbf L}{r}\right).
$$

Let $Y$ be a spin-angle function with orbital number $l$ and total angular momentum $j=l\pm\tfrac12$. Since $\boldsymbol\sigma\cdot\mathbf L=j(j+1)-l(l+1)-\tfrac34$ on such a function, its eigenvalue $\lambda$ is

- $\lambda=l$ for $j=l+\tfrac12$,
- $\lambda=-(l+1)$ for $j=l-\tfrac12$, which requires $l\ge1$.

With $u=f(r)\,Y$, the lower part takes the form $w=i\,g(r)\,\sigma_rY$, where

$$
g=-\frac{\hbar v}{E+M}\left(f'-\frac{\lambda f}{r}\right).
$$

This relation holds on both sides of the surface, each with its own $M$.

## 3. The boundary condition

The Hamiltonian is of first order in the derivatives and $M_0$ is finite before the limit is taken. A jump in $\psi$ would produce a delta function that no other term could cancel. Hence $u$ and $w$ are continuous, and so are $f$ and $g$.

Outside, at fixed $E<M_0$, the equation for $u$ becomes $\nabla^2u=\kappa^2u$ with

$$
\kappa=\frac{\sqrt{M_0^2-E^2}}{\hbar v}.
$$

For $l=0$ the decaying solution is $f\propto e^{-\kappa r}/r$. Its logarithmic derivative at the surface is $-(\kappa+1/R)$, so with $\lambda=0$

$$
\frac{g(R)}{f(R)}=\frac{\hbar v(\kappa+1/R)}{E+M_0}\;\longrightarrow\;1
\qquad (M_0\to\infty),
$$

because $\hbar v\kappa/M_0\to1$ while $\hbar v/(RM_0)\to0$.

For larger $l$, the decaying solution is $e^{-\kappa r}/r$ times a polynomial in $1/(\kappa r)$ with a nonzero constant term. The terms added to $\kappa$ in the logarithmic derivative therefore stay bounded as $\kappa\to\infty$. The term $\lambda/R$ is also bounded, and the limit is again 1. The infinite-gap condition for every angular momentum is thus

$$
g(R)=f(R).
$$

The envelope need not vanish at the surface. The condition fixes the ratio of its two parts. The sign depends on premise 4: with $M_0\to-\infty$ the denominator $E+M_0$ would be negative and the condition would become $g(R)=-f(R)$.

## 4. The level equation for $l=0$

Take $E>\Delta$ and define $k>0$ by $\hbar vk=\sqrt{E^2-\Delta^2}$. The solution for $u$ that is regular at the centre has $f=j_0(kr)$. Differentiating,

$$
f'(r)=-k\,j_1(kr).
$$

With $\lambda=0$, the relation for $g$ gives

$$
g(r)=\frac{\hbar vk}{E+\Delta}\,j_1(kr)=s\,j_1(kr),\qquad
s=\sqrt{\frac{E-\Delta}{E+\Delta}} .
$$

The second form of the prefactor follows from $\hbar vk=\sqrt{(E-\Delta)(E+\Delta)}$. Setting $g(R)=f(R)$ yields

$$
\boxed{\,j_0(kR)=\sqrt{\frac{E-\Delta}{E+\Delta}}\;j_1(kR)\,}
$$

Here $Y$ is a constant two-component spinor. It has two independent orientations, so each root gives a twofold degenerate level in the valley.

## 5. Solving the equation by a parameter

Three dimensionless quantities describe the problem:

$$
x=kR,\qquad \mu=\frac{\Delta R}{\hbar v},\qquad
\varepsilon=\frac{ER}{\hbar v}=\sqrt{x^2+\mu^2}.
$$

Define also the ratio

$$
\rho(x)=\frac{j_1(x)}{j_0(x)}=\frac{1-x\cot x}{x}.
$$

The level equation is $s\rho=1$, and therefore

$$
\frac{\varepsilon-\mu}{\varepsilon+\mu}=\frac1{\rho^2}.
$$

Combined with $(\varepsilon-\mu)(\varepsilon+\mu)=x^2$, and with $\rho>0$, this gives $\varepsilon+\mu=x\rho$ and $\varepsilon-\mu=x/\rho$. Half the difference and half the sum are

$$
\mu=\frac x2\left(\rho-\frac1\rho\right),\qquad
\varepsilon=\frac x2\left(\rho+\frac1\rho\right).
$$

A chosen $x$ thus returns the radius and the energy without iteration. For a prescribed radius, the first formula must be inverted numerically.

The inversion has one answer in $0<x<\pi$. The partial-fraction series of the cotangent gives

$$
\rho(x)=\sum_{n=1}^{\infty}\frac{2x}{n^2\pi^2-x^2}.
$$

Every term increases with $x$ in this interval, so $\rho$ rises from 0 to infinity. It passes through 1 at one point $x_0$. For $x>x_0$, both $x$ and $\rho-1/\rho$ are positive and increasing, so $\mu$ increases from 0 to infinity as $x$ goes from $x_0$ to $\pi$. Below $x_0$ the formula gives $\mu<0$, which contradicts $\Delta>0$. Each positive $\mu$ therefore has one root $x_1$ in this interval, and $x_0<x_1<\pi$.

## 6. Why this root is the lowest level

Three groups of possible competitors have to be excluded.

**Energies inside the gap.** Let $0<E\le\Delta$. The regular $f$ is then $r^l$ times a power series in $r^2$ with non-negative coefficients and a positive first term. Hence $f>0$ and $f'\ge lf/r$. Since $\lambda\le l$, the bracket $f'-\lambda f/r$ is non-negative and $g\le0$. The condition $g(R)=f(R)>0$ cannot be met.

**States with $j=l+\tfrac12$ and $l\ge1$.** Now $E>\Delta$ and $f=j_l(kr)$. The recurrence $f'-lf/r=-k\,j_{l+1}(kr)$ turns the boundary condition into

$$
\rho_l(x)=\frac{j_{l+1}(x)}{j_l(x)}=\frac1s .
$$

Let $a_{l,n}$ be the positive zeros of $j_l$. The Mittag-Leffler expansion of this Bessel ratio is

$$
\rho_l(x)=\sum_{n=1}^{\infty}\frac{2x}{a_{l,n}^2-x^2}.
$$

Each zero $a_{l,n}$ increases with $l$, and $a_{0,n}=n\pi$. For $0<x<\pi$ it follows that $\rho_l(x)<\rho(x)$.

At fixed $\mu$, the factor $s$ increases with $x$, because $s^2=1-2\mu/(\varepsilon+\mu)$. The product $s\rho$ is therefore increasing and reaches 1 at $x_1$. For $x\le x_1$ we have $s\rho_l<s\rho\le1$, so the states with $l\ge1$ have no root there.

**States with $j=l-\tfrac12$.** The recurrence $f'+(l+1)f/r=k\,j_{l-1}(kr)$ gives

$$
j_l(x)=-s\,j_{l-1}(x),\qquad l\ge1 .
$$

Up to and including the first zero of $j_{l-1}$, the left side is positive and the right side is negative or zero. Any root thus lies above $a_{l-1,1}\ge\pi$, and so above $x_1$.

At fixed $R$, $E$ increases with $x$. The root $x_1$ of the $l=0$ equation therefore gives the lowest positive level.

## 7. The two limits

**Small radius or vanishing gap.** Both make $\mu\to0$, so $\rho\to1$. The limiting root satisfies

$$
j_0(x_0)=j_1(x_0),\quad\text{or equivalently}\quad \tan x_0=\frac{x_0}{1-x_0}.
$$

Its value in the interval is $x_0=$ 2.0428. Since $\varepsilon\to x_0$, the energy obeys $ER/(\hbar v)\to x_0$.

**Large radius at fixed gap.** Now $\mu\to\infty$ and $x\to\pi$. Put $x=\pi-y$ with small $y>0$. Then

$$
x\rho=1-x\cot x=1+(\pi-y)\cot y ,
$$

so $y\,x\rho\to\pi$, while $y\,x/\rho\to0$. The formula for $\mu$ gives $y\mu\to\pi/2$. To first order in $1/\mu$,

$$
kR=\pi\left(1-\frac{1}{2\mu}\right),\qquad
k=\frac{\pi}{R+\hbar v/(2\Delta)} .
$$

At this order, $k$ equals that of a sphere with a vanishing envelope at a radius larger by $\hbar v/(2\Delta)$.

The confinement energy follows from $E^2-\Delta^2=(\hbar vk)^2$:

$$
E-\Delta=\frac{(\hbar vk)^2}{E+\Delta}<\frac{\pi^2\hbar^2v^2}{2\Delta R^2}.
$$

The inequality uses $kR<\pi$ and $E>\Delta$. The right side is the ground-state energy of a hard-wall sphere with parabolic mass $m^*=\Delta/v^2$. The parabolic estimate is thus an upper bound in this model, and the ratio of the two sides tends to 1 as $\mu\to\infty$.

## 8. Numerical illustration: model bismuth nanoparticle

Consider one L-point valley of a bismuth nanoparticle of radius 50 nm in the isotropic approximation. The half-gap $\Delta=$ 10 meV and the velocity $v=$ 5 × 10⁵ m/s are assumed model parameters. The surrounding medium is the infinite-gap medium of the premises.

**Step 1: size parameter.** The product $\hbar v$ is 329 meV nm, which gives

$\mu=\Delta R/(\hbar v)=$ 1.52.

**Step 2: root.** Solving $\mu=\tfrac x2(\rho-1/\rho)$ between $x_0$ and $\pi$ gives

$kR=$ 2.513, or $k=$ 0.0503 nm$^{-1}$.

**Step 3: energy.** The kinetic term $\hbar vk$ is 16.5 meV. Hence

$E=\sqrt{\Delta^2+(\hbar vk)^2}=$ 19.33 meV above midgap.

The confinement energy is $E-\Delta=$ 9.33 meV.

**Step 4: check of the boundary condition.** At this root, $j_0(kR)=$ 0.2340 and $j_1(kR)=$ 0.4150. The factor $s$ is 0.5640, and $s\,j_1(kR)=$ 0.2340 reproduces $j_0(kR)$.

**Step 5: comparison with the parabolic formula.** The hard-wall estimate $\pi^2\hbar^2v^2/(2\Delta R^2)$ is 21.4 meV, more than twice the confinement energy of the Dirac sphere with the same parameters.